# Solution key: hysteresis width against sweep time in a 4H-SiC MOSFET

## Problem

A model n-channel 4H-SiC MOSFET is held at constant drain voltage. Its gate voltage $V_g$ follows a periodic triangle centred on $V_m$, with span $\Delta V$ and one-way time $T$, so the ramp rate is $r=\Delta V/T$. Trapped charge shifts the threshold voltage by $x(t)$, where

$$\frac{dx}{dt}=\frac{\gamma V_g-x}{\tau},\qquad 0<\gamma<1 .$$

Write $v=V_g-V_m$ and $y=x-\gamma V_m$. The whole sweep lies in the subthreshold range, with

$$I=I_m\exp\!\left[\frac{q(v-y)}{nk\Theta}\right],$$

where $\Theta$ is the temperature, $n$ the ideality factor and $I_m$ the current at $v=y$. The periodic state has been reached. Two widths are defined:

- $H$ is the threshold shift on the down sweep minus that on the up sweep, both taken at $V_g=V_m$.
- $W$ is the gate voltage on the down sweep minus that on the up sweep, both taken at $I=I_m$.

**Data.** The sweep has $\Delta V=$ 0.8 V and $\Theta=$ 300 K. The assumed model parameters are $\gamma=$ 0.2, $\tau=$ 0.5 s and $n=$ 1.6.

**Tasks.** (a) Reduce $H$ by dimensional analysis. (b) Derive $H$. (c) Find its limits with leading corrections. (d) Locate the maximum and the crossovers. (e) Find the transconductance at mid-sweep. (f) Find $W$ and its limits in $\gamma$. (g) Evaluate the results for the data.

## (a) Dimensional analysis

The width $H$ can depend on $\Delta V$, $V_m$, $T$, $\tau$ and $\gamma$. Voltage and time are the two independent dimensions, so

$$\frac{H}{\Delta V}=\Phi\!\left(\gamma,\frac{T}{\tau},\frac{V_m}{\Delta V}\right).$$

Substituting $x=y+\gamma V_m$ gives $\tau\,dy/dt=\gamma v-y$. The centre voltage has dropped out, and the constant $\gamma V_m$ cancels in the difference between the branches. The equation is linear and its drive is $\gamma v$, so $y$ is proportional to $\gamma\,\Delta V$. Hence

$$H=\gamma\,\Delta V\,f(u),\qquad u=\frac{T}{2\tau}.$$

One function of one variable remains to be found.

## (b) The periodic solution

Let the up sweep run from $t=0$ to $t=T$, with $v=r(t-T/2)$. A particular solution is $\gamma(v-r\tau)$, so

$$y_{\rm up}=\gamma(v-r\tau)+Ce^{-t/\tau}.$$

The drive changes sign after a time $T$, and the periodic response does the same: $y(T)=-y(0)$. This condition gives

$$C=\frac{2\gamma r\tau}{1+e^{-T/\tau}} .$$

With $z=(t-T/2)/\tau$, the solution becomes

$$y_{\rm up}=\gamma r\tau\left(z-1+e^{-z}\,\mathrm{sech}\,u\right).$$

At mid-sweep $z=0$ and $y_{\rm up}=-\gamma r\tau(1-\mathrm{sech}\,u)$. The down sweep has the opposite value there. Subtracting, and using $2r\tau=\Delta V/u$,

$$\boxed{H=\gamma\,\Delta V\,\frac{1-\mathrm{sech}\,u}{u}}$$

The width is positive: the threshold is higher on the way down.

**Condition on the periodic state.** Any deviation from the periodic solution obeys the equation without drive and decays as $e^{-t/\tau}$. One full period $2T$ reduces it by $e^{-4u}$. A reduction to one tenth therefore takes $\ln 10/(4u)$ periods, a number that grows as $1/T$ for fast sweeps.

## (c) Small and large regimes

For small $u$, $\mathrm{sech}\,u=1-u^2/2+5u^4/24-\dots$, so

$$f=\frac u2\left(1-\frac{5u^2}{12}+\dots\right).$$

For large $u$, $\mathrm{sech}\,u=2e^{-u}+O(e^{-3u})$, so

$$f=\frac1u\left(1-2e^{-u}+\dots\right).$$

The fast correction is algebraic and the slow one is exponential. In the original parameters:

| Varied | Held fixed | Small value | Large value |
|---|---|---|---|
| $T$ | $\Delta V,\tau,\gamma$ | $\dfrac{\gamma\Delta V\,T}{4\tau}\left(1-\dfrac{5T^2}{48\tau^2}\right)$ | $\dfrac{2\gamma\Delta V\,\tau}{T}\left(1-2e^{-T/2\tau}\right)$ |
| $\tau$ | $\Delta V,T,\gamma$ | $\dfrac{2\gamma\Delta V\,\tau}{T}\left(1-2e^{-T/2\tau}\right)$ | $\dfrac{\gamma\Delta V\,T}{4\tau}\left(1-\dfrac{5T^2}{48\tau^2}\right)$ |
| $\Delta V$ | $r,\tau,\gamma$ | $\dfrac{\gamma\Delta V^2}{4r\tau}\left(1-\dfrac{5\Delta V^2}{48r^2\tau^2}\right)$ | $2\gamma r\tau\left(1-2e^{-\Delta V/2r\tau}\right)$ |

At fixed $T$, $H$ is proportional to $\Delta V$. At fixed $T$, $\tau$ and $\Delta V$, it is proportional to $\gamma$. These two parameters have no crossover in $H$ under those conditions.

The last row separates two meanings of a long sweep. If $T$ grows at fixed span, the ramp rate falls and the loop closes as $1/T$. If $T$ grows because the span grows at fixed ramp rate, $H$ rises to the plateau $2\gamma r\tau$.

## (d) Maximum and crossovers

Differentiation gives

$$f'(u)=-\frac{\mathrm{sech}\,u\,\tanh u}{u^2}\,G(u),\qquad G(u)=\sinh u-\tanh\frac u2-u .$$

Here $G(0)=0$ and $G'(0)=-1/2$. Also

$$G''=\sinh u+\tfrac12\,\mathrm{sech}^2\tfrac u2\,\tanh\tfrac u2>0$$

for $u>0$, and $G\to\infty$ for large $u$. Thus $G$ has one positive zero $u^*$, and $f$ rises before it and falls after it. Setting $f'=0$ also gives $f(u^*)=\mathrm{sech}\,u^*\tanh u^*$. Numerically,

- $u^*=$ 1.506, so the maximum lies at $T=$ 3.011 $\tau$;
- $H_{\max}=$ 0.3833 $\gamma\,\Delta V$.

The leading fast and slow forms, $u/2$ and $1/u$, meet at $u=\sqrt2$, that is at $T=2\sqrt2\,\tau$. Their common value there is $1/\sqrt2=$ 0.707, which exceeds the true maximum. The crossing therefore locates the change of regime but does not supply the peak height.

Half the maximum width is reached at $T=$ 0.820 $\tau$ and at $T=$ 10.3 $\tau$. Sweep times between these bounds, whose ratio is 12.6, give more than half of $H_{\max}$.

## (e) Transconductance

Differentiating the current law along a branch gives

$$g_m=\frac{dI}{dV_g}=\frac{qI}{nk\Theta}\left(1-\frac{dy}{dv}\right).$$

On the up sweep $dy/dv=\gamma(1-e^{-z}\,\mathrm{sech}\,u)$. At mid-sweep both branches have the same slope. Compared at equal current with a device without trapping, $g_m$ is multiplied by

$$M=1-\gamma(1-\mathrm{sech}\,u).$$

The limits are

$$M\simeq1-\frac{\gamma u^2}{2}\quad(u\to0),\qquad M\simeq1-\gamma+2\gamma e^{-u}\quad(u\to\infty).$$

In the slow limit the loop vanishes, while $g_m$ at a given current is multiplied by $1-\gamma$. A closed loop therefore does not show that trapping is absent.

Half of the full reduction is reached at $\mathrm{sech}\,u=1/2$, or $T=2\,\mathrm{arcosh}(2)\,\tau=$ 2.63 $\tau$. The subthreshold swing at mid-sweep is $(nk\Theta/q)\ln10/M$.

## (f) Width at constant current

At $I=I_m$ the condition is $v=y$. By the symmetry of the branches, the up sweep meets it at $v=-W/2$ and the down sweep at $v=+W/2$. Putting $z=-w$ in the up-sweep solution gives

$$(1-\gamma)w=\gamma\left(1-e^{w}\,\mathrm{sech}\,u\right),\qquad W=\frac{w}{u}\,\Delta V .$$

The left side minus the right side increases with $w$. It is negative at $w=0$ and positive at $w=\ln\cosh u$. There is thus one root, and it lies inside the sweep because $\ln\cosh u<u$.

**Small $\gamma$, fixed $u$.** Iterating $w=\gamma(1+w-e^w\,\mathrm{sech}\,u)$ from $w=0$ gives

$$W=H\left[1+\gamma(1-\mathrm{sech}\,u)+O(\gamma^2)\right].$$

The two widths agree to first order in $\gamma$.

**Slow sweep, fixed $\gamma$.** The exponential term vanishes as $u\to\infty$. Inserting the limiting root into that term gives

$$W\simeq\frac{\gamma}{1-\gamma}\,\frac{\Delta V}{u}\left(1-2e^{\gamma/(1-\gamma)-u}\right).$$

To leading order this is $H/(1-\gamma)$: the same threshold difference is read on a characteristic whose slope is smaller by $1-\gamma$.

**$\gamma\to1$, fixed $u$.** The root tends to $\ln\cosh u$, and expansion about it gives

$$W=\Delta V\,\frac{\ln\cosh u}{u}\left[1-(1-\gamma)+O\big((1-\gamma)^2\big)\right].$$

If $u$ is then made large, $W\to\Delta V$. With the limits taken in the other order, $W\to0$. The two leading forms, $\Delta V$ and $\gamma\Delta V/[(1-\gamma)u]$, meet at

$$u=\frac{\gamma}{1-\gamma},\qquad T=\frac{2\gamma\tau}{1-\gamma}.$$

For $\gamma$ near 1 the slow regime of $W$ thus begins at a sweep time that grows as $1/(1-\gamma)$, whereas the maximum of $H$ stays at $u^*$.

## (g) Numbers for the model transistor

The largest threshold difference is $H_{\max}=$ 61.3 mV, at $T=$ 1.51 s. The mid-sweep swing rises from 95.2 mV per decade in the fast limit to 119 mV per decade in the slow limit.

At $V_g=V_m$ the up-sweep current exceeds the down-sweep current by the factor $\rho=\exp(qH/nk\Theta)$. Five sweep times give:

| $T$ (s) | $u$ | $H$ (mV) | $W$ (mV) | $M$ | $\rho$ |
|---|---|---|---|---|---|
| 0.05 | 0.0500 | 4.00 | 4.00 | 0.9998 | 1.10 |
| 0.5 | 0.500 | 36.2 | 37.0 | 0.9774 | 2.40 |
| 1.5 | 1.50 | 61.3 | 68.8 | 0.8850 | 4.40 |
| 5 | 5.00 | 31.6 | 39.3 | 0.8027 | 2.15 |
| 50 | 50.0 | 3.20 | 4.00 | 0.8000 | 1.08 |

The first and last rows both have $H$ below one tenth of $H_{\max}$, but $M$ tells them apart: it is close to 1 in the first and to $1-\gamma$ in the last. At the shortest sweep time, reducing an initial deviation to one tenth takes 11.5 periods.

**Strong trapping.** Replace $\gamma$ by an assumed 0.95 and keep $T=$ 5 s. Then $H=$ 150 mV but $W=$ 651 mV. The crossover of part (f) lies at $T=$ 19.0 s, so this sweep is slow for $H$ but not yet for $W$. A quoted hysteresis width must therefore state whether it was taken at fixed gate voltage or at fixed current.